# Releasable elastic energy of a clamped AlGaN barrier under gate field: verification in Python

```python
# Result under test: a c-plane wurtzite film clamped at in-plane strain S0,
# with a traction-free top face and vertical field E, can release by in-plane
# relaxation at fixed field the energy density
#     G(E) = T1^2 / Y,   T1 = Y*S0 - et*E,
#     Y = C11 + C12 - 2*C13^2/C33,   et = e31 - e33*C13/C33,
# so the field adds  dG = -2*et*E*S0 + et^2*E^2/Y.
# C: stiffness at fixed field (Pa), e: piezoelectric constants (C/m^2),
# eps: permittivity at fixed strain (F/m), strains in Voigt order.
# Positive E points along [0001], out of the surface and towards the gate.
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import quad

# Round model parameters
C11, C12, C13, C33, C44 = 380e9, 140e9, 105e9, 400e9, 100e9
e31, e33 = -0.5, 0.9
eps_r = 9.0
eps = eps_r * epsilon_0
S0 = 0.006
thickness = 20e-9
E_gate = 3e8
E_start = 1e8
relief = 0.001

C = np.zeros((6, 6))
C[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
C[3, 3] = C[4, 4] = C44
C[5, 5] = (C11 - C12) / 2
e = np.array([e31, e31, e33, 0.0, 0.0, 0.0])
assert np.all(np.linalg.eigvalsh(C) > 0)

# Derived formulas
Y = C11 + C12 - 2 * C13**2 / C33
et = e31 - e33 * C13 / C33
eps_t = eps + e33**2 / C33


def stress_formula(E):
    return Y * S0 - et * E


def G_formula(E):
    return stress_formula(E)**2 / Y


def added_formula(E):
    return -2 * et * E * S0 + et**2 * E**2 / Y


# Independent side: full six-component elasticity
def clamped_strain(A, b, s):
    """Minimize S.A.S/2 - b.S over S3, S4, S5 at S1 = S2 = s, S6 = 0."""
    S = np.array([s, s, 0.0, 0.0, 0.0, 0.0])
    out = [2, 3, 4]
    S[out] = np.linalg.solve(A[np.ix_(out, out)], b[out] - A[out] @ S)
    return S


def potential(A, b, S):
    return 0.5 * S @ A @ S - b @ S


def release(A, b, s):
    """Drop of the potential when every strain component is set free."""
    S_free = np.linalg.solve(A, b)
    return potential(A, b, clamped_strain(A, b, s)) - potential(A, b, S_free)


def strain_energy(E):
    S = clamped_strain(C, e * E, S0)
    return 0.5 * S @ C @ S


def half_stress_strain(E):
    S = clamped_strain(C, e * E, S0)
    return 0.5 * (C @ S - e * E) @ S


def in_plane_stress_sum(s, E):
    T = C @ clamped_strain(C, e * E, s) - e * E
    return T[0] + T[1]


for E in (-E_gate, 0.0, E_start, E_gate):
    S = clamped_strain(C, e * E, S0)
    T = C @ S - e * E
    assert np.isclose(S[2], (e33 * E - 2 * C13 * S0) / C33, rtol=1e-10)
    assert np.allclose(T[:2], stress_formula(E), rtol=1e-10)
    # releasable energy from the unrestricted minimum of the enthalpy
    G_full = release(C, e * E, S0)
    assert np.isclose(G_full, G_formula(E), rtol=1e-9)
    # the same energy as mechanical work along the release path
    s_free = np.linalg.solve(C, e * E)[0]
    work = quad(in_plane_stress_sum, s_free, S0, args=(E,))[0]
    assert np.isclose(work, G_formula(E), rtol=1e-9)
    # the field-added part
    added_full = G_full - release(C, e * 0.0, S0)
    assert np.isclose(added_full, added_formula(E), rtol=1e-7, atol=1e-2)
    # slope of the relaxed enthalpy is twice the in-plane stress
    step = 1e-5
    up, down = (potential(C, e * E, clamped_strain(C, e * E, S0 + d))
                for d in (step, -step))
    assert np.isclose((up - down) / (2 * step), 2 * stress_formula(E),
                      rtol=1e-7)
    # partial relief of the in-plane strain
    drop = (potential(C, e * E, S)
            - potential(C, e * E, clamped_strain(C, e * E, S0 - relief)))
    assert np.isclose(drop, 2 * stress_formula(E) * relief - Y * relief**2,
                      rtol=1e-8)
    # other energy definitions
    assert np.isclose(strain_energy(E),
                      Y * S0**2 + e33**2 * E**2 / (2 * C33), rtol=1e-10)
    assert np.isclose(half_stress_strain(E), stress_formula(E) * S0,
                      rtol=1e-10)
    # electric displacement of the clamped film (without spontaneous part)
    D = e @ S + eps * E
    assert np.isclose(D, 2 * et * S0 + eps_t * E, rtol=1e-9)
    # release at fixed charge: energy S.C.S/2 + (D - e.S)^2/(2 eps)
    A_D = C + np.outer(e, e) / eps
    G_D = release(A_D, e * D / eps, S0)
    assert np.isclose(G_D, stress_formula(E)**2 / (Y + 2 * et**2 / eps_t),
                      rtol=1e-8)

compliance = np.linalg.inv(C)
assert np.isclose(compliance[0, 0] + compliance[0, 1], 1 / Y, rtol=1e-10)

# Worked example (G_D and D now belong to E_gate, the last field in the loop)
sigma_p = -et * E_gate
S_gate = clamped_strain(C, e * E_gate, S0)
S_zero = clamped_strain(C, e * 0.0, S0)
G0, G1 = release(C, e * 0.0, S0), release(C, e * E_gate, S0)
Ga = release(C, e * E_start, S0)
G_rev = release(C, -e * E_gate, S0)
maxwell = 0.5 * eps * E_gate**2
M = 1e-6
print(f"C11, C12, C13 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C13/1e9:.0f} GPa")
print(f"C33, C44 = {C33/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"e31, e33 = {e31:.2f}, {e33:.2f} C/m^2")
print(f"relative permittivity at fixed strain = {eps_r:.1f}")
print(f"mismatch strain S0 = {S0:.4f}")
print(f"barrier thickness = {thickness*1e9:.0f} nm")
print(f"field E = {E_gate/1e8:.1f} MV/cm")
print(f"biaxial modulus Y = {Y/1e9:.3f} GPa")
print(f"effective piezoelectric constant et = {et:.5f} C/m^2")
print(f"vertical strain S3 at E=0 = {S_zero[2]:.6f}")
print(f"vertical strain S3 at E = {S_gate[2]:.6f}")
print(f"mismatch stress Y*S0 = {Y*S0/1e9:.4f} GPa")
print(f"inverse-piezoelectric stress = {sigma_p/1e9:.4f} GPa")
print(f"total in-plane stress T1 = {stress_formula(E_gate)/1e9:.4f} GPa")
print(f"equivalent added mismatch = {sigma_p/Y:.6f}")
print(f"releasable energy G(0) = {G0*M:.3f} MJ/m^3")
print(f"releasable energy G(E) = {G1*M:.3f} MJ/m^3")
print(f"added energy dG = {(G1-G0)*M:.3f} MJ/m^3")
print(f"  linear part = {2*S0*sigma_p*M:.3f} MJ/m^3")
print(f"  quadratic part = {sigma_p**2/Y*M:.3f} MJ/m^3")
print(f"dG / G(0) = {100*(G1-G0)/G0:.2f} percent")
print(f"added energy per area = {(G1-G0)*thickness:.4f} J/m^2")
print(f"dG for reversed field = {(G_rev-G0)*M:.3f} MJ/m^3")
print(f"starting field of bias change = {E_start/1e8:.1f} MV/cm")
print(f"G at starting field = {Ga*M:.3f} MJ/m^3")
print(f"G(E) - G(starting field) = {(G1-Ga)*M:.3f} MJ/m^3")
print(f"partial relief delta = {relief:.4f}")
print(f"energy released by delta at E = {drop*M:.3f} MJ/m^3")
print(f"  field contribution = {2*sigma_p*relief*M:.3f} MJ/m^3")
print(f"change of strain energy SCS/2 = "
      f"{(strain_energy(E_gate)-strain_energy(0.0))*M:.3f} MJ/m^3")
print(f"change of TS/2 = "
      f"{(half_stress_strain(E_gate)-half_stress_strain(0.0))*M:.3f} MJ/m^3")
print(f"fixed-charge modulus = {(Y+2*et**2/eps_t)/1e9:.2f} GPa")
print(f"fixed-charge release from same state = {G_D*M:.3f} MJ/m^3")
print(f"Maxwell stress scale eps*E^2/2 = {maxwell/1e6:.2f} MPa")
print(f"its energy scale 2*S0*eps*E^2/2 = {2*S0*maxwell*M:.3f} MJ/m^3")
print("verified")
```

It prints:

```
C11, C12, C13 = 380, 140, 105 GPa
C33, C44 = 400, 100 GPa
e31, e33 = -0.50, 0.90 C/m^2
relative permittivity at fixed strain = 9.0
mismatch strain S0 = 0.0060
barrier thickness = 20 nm
field E = 3.0 MV/cm
biaxial modulus Y = 464.875 GPa
effective piezoelectric constant et = -0.73625 C/m^2
vertical strain S3 at E=0 = -0.003150
vertical strain S3 at E = -0.002475
mismatch stress Y*S0 = 2.7893 GPa
inverse-piezoelectric stress = 0.2209 GPa
total in-plane stress T1 = 3.0101 GPa
equivalent added mismatch = 0.000475
releasable energy G(0) = 16.735 MJ/m^3
releasable energy G(E) = 19.491 MJ/m^3
added energy dG = 2.755 MJ/m^3
  linear part = 2.651 MJ/m^3
  quadratic part = 0.105 MJ/m^3
dG / G(0) = 16.46 percent
added energy per area = 0.0551 J/m^2
dG for reversed field = -2.546 MJ/m^3
starting field of bias change = 1.0 MV/cm
G at starting field = 17.631 MJ/m^3
G(E) - G(starting field) = 1.860 MJ/m^3
partial relief delta = 0.0010
energy released by delta at E = 5.555 MJ/m^3
  field contribution = 0.442 MJ/m^3
change of strain energy SCS/2 = 0.091 MJ/m^3
change of TS/2 = 1.325 MJ/m^3
fixed-charge modulus = 478.14 GPa
fixed-charge release from same state = 18.950 MJ/m^3
Maxwell stress scale eps*E^2/2 = 3.59 MPa
its energy scale 2*S0*eps*E^2/2 = 0.043 MJ/m^3
verified
```
